**Stephenson's coupled interdiffusion and viscous flow: numerical tests**

The program tests the equations for two species that diffuse with unequal intrinsic fluxes in a laterally clamped viscoelastic film. A weak composition wave of wavenumber $k$ should decay with $D_{\rm eff}=(D_D+qD_{NP})/(1+q)$, where $q=4\eta Bk^2/3$, $\eta$ is the viscosity, $B$ the volume mobility, and $D_D$ and $D_{NP}$ are the Darken and Nernst–Planck diffusivities. It asserts the pressure and thickening laws against a full tensor integration, and the driving force $\mu_i+\Omega_ip$ against numerical derivatives of a free energy. A model of material cells, which holds atom counts, Hooke's law and viscous strain, is then compared with the derived decay rates, large-amplitude profiles, pressure wave and marker shifts. For wavelengths from 3 to 100 nm the measured diffusivities agree with the formula to within 0.6%. For a silicon–germanium multilayer of 6 nm period with rough parameters, $D_{\rm eff}$ is 53% of the Darken value, although the composition wave lasts about 108 Maxwell times. At a 200 nm period the cell model reproduces Darken transport and its marker shift.

## Numerical verification

```python
# Result under test: interdiffusion coupled to viscoelastic flow in a clamped film.
#   J_i = -(S_i c_i/kT) d(mu_i + O_i p)/dz,   j = sum O_i J_i
#   [9(1-nu)/(2E)] dp/dt + 3p/(4 eta) = -dj/dz
#   dv/dz = (3/4)(p/eta + (dp/dt)/G)
# Small composition waves decay with D_eff = (D_D + q D_NP)/(1+q), q = (k ell)^2,
# ell^2 = 4 eta B/3. D_D is the Darken and D_NP the Nernst-Planck diffusivity.
# Species 1 = Ge, 2 = Si; S_i tracer diffusivity, O_i atomic volume, p pressure,
# psi volume fraction of species 1, w regular-solution energy, eta shear viscosity.
# Internal units: nm, s, GPa; energy GPa nm^3 = 1e-18 J.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

T = 700.0
kT = const.k * T * 1e18
eV = const.e * 1e18
O1, O2 = 0.0227, 0.0200
S1, S2 = 1e-5, 1e-6
w = 0.02 * eV
E, nu, eta = 130.0, 0.25, 1e5
G = E / (2 * (1 + nu))
lam = E * nu / ((1 + nu) * (1 - 2 * nu))
TO_CM2 = 1e-14


def coefficients(psi, s1=S1, s2=S2):
    """Intrinsic diffusivities and volume mobilities at volume fraction psi."""
    c1, c2 = psi / O1, (1 - psi) / O2
    c = c1 + c2
    phi = 1 - 2 * w * c1 * c2 / c**2 / kT
    return (s1 * phi / (c * O2), s2 * phi / (c * O1),
            O1 * psi * s1 / kT, O2 * (1 - psi) * s2 / kT)


def limits(psi, s1=S1, s2=S2):
    d1, d2, b1, b2 = coefficients(psi, s1, s2)
    return (1 - psi) * d1 + psi * d2, (d1 * b2 + d2 * b1) / (b1 + b2)


def chemical(n1, n2):
    x1 = n1 / (n1 + n2)
    return (kT * np.log(x1) + w * (1 - x1)**2,
            kT * np.log(1 - x1) + w * x1**2)


# --- Full tensor Maxwell element, clamped laterally, swelling at constant rate
tau = 6 * eta * (1 - nu) / E
swell = 1e-7


def tensor_state(t, viscous):
    free = -swell * t / 3 - viscous
    ez = -(lam * free.sum() + 2 * G * free[2]) / (lam + 2 * G)
    elastic = free + np.array([0.0, 0.0, ez])
    stress = lam * elastic.sum() + 2 * G * elastic
    return stress, ez


def tensor_flow(t, viscous):
    stress, _ = tensor_state(t, viscous)
    return (stress - stress.mean()) / (2 * eta)


sol = solve_ivp(tensor_flow, (0, 3 * tau), np.zeros(3), method="DOP853",
                rtol=1e-10, atol=1e-15, dense_output=True, max_step=tau / 20)
for t in (0.3 * tau, tau, 2.5 * tau):
    p_num = -tensor_state(t, sol.sol(t))[0].mean()
    p_formula = 4 * eta * swell / 3 * (1 - np.exp(-t / tau))
    assert abs(p_num / p_formula - 1) < 1e-6
    dt = 0.01 * tau
    ez_rate = (tensor_state(t + dt, sol.sol(t + dt))[1]
               - tensor_state(t - dt, sol.sol(t - dt))[1]) / (2 * dt)
    p_rate = 4 * eta * swell / 3 * np.exp(-t / tau) / tau
    assert abs(ez_rate / (0.75 * (p_formula / eta + p_rate / G)) - 1) < 1e-4

# --- Driving force from the free energy of a clamped element, relaxed along z
frozen_flow = -0.004


def free_energy(n1, n2):
    volume = O1 * n1 + O2 * n2
    a = -np.log(volume) / 3 + frozen_flow / 2
    density = minimize_scalar(lambda b: lam / 2 * (2 * a + b)**2
                              + G * (2 * a * a + b * b)).fun
    n = n1 + n2
    return (kT * (n1 * np.log(n1 / n) + n2 * np.log(n2 / n))
            + w * n1 * n2 / n + volume * density)


na = 1 / (O1 + O2)
dn = 1e-4 * na
p_test = -2 / 3 * E / (1 - nu) * frozen_flow / 2
mu1, mu2 = chemical(na, na)
slope1 = (free_energy(na + dn, na) - free_energy(na - dn, na)) / (2 * dn)
slope2 = (free_energy(na, na + dn) - free_energy(na, na - dn)) / (2 * dn)
# Tolerance covers the neglected term of second order in elastic strain.
assert abs((slope1 - mu1) / (O1 * p_test) - 1) < 0.01
assert abs((slope2 - mu2) / (O2 * p_test) - 1) < 0.01

# --- Intrinsic diffusivities from numerical slopes of the chemical potentials
for psi in (0.2, 0.5, 0.8):
    e = 1e-5
    up = chemical((psi + e) / O1, (1 - psi - e) / O2)
    dn_ = chemical((psi - e) / O1, (1 - psi + e) / O2)
    d1, d2, b1, b2 = coefficients(psi)
    assert abs(S1 * psi / kT * (up[0] - dn_[0]) / (2 * e) / d1 - 1) < 1e-6
    assert abs(-S2 * (1 - psi) / kT * (up[1] - dn_[1]) / (2 * e) / d2 - 1) < 1e-6
rng = np.random.default_rng(1)
for _ in range(300):
    dd, dnp = limits(rng.uniform(0.02, 0.98), *10**rng.uniform(-8, -4, 2))
    assert dd >= dnp * (1 - 1e-12)
dd, dnp = limits(0.4, 1e-6 / O1, 1e-6 / O2)
assert abs(dd / dnp - 1) < 1e-12


# --- Material-cell model: atom counts, Hooke's law and viscous strain only
def cell_pressure(y, young):
    u1, u2, flow = y
    return 2 / 3 * young / (1 - nu) * (np.log(u1 + u2) / 3 - flow / 2)


def cell_thickness(y, h0, young):
    u1, u2, flow = y
    sigma = -1.5 * cell_pressure(y, young)
    return h0 * np.exp(np.log(u1 + u2) / 3 + flow - 2 * nu * sigma / young)


def cell_rates(t, flat, h0, young, visc):
    y = flat.reshape(3, -1)
    p = cell_pressure(y, young)
    h = cell_thickness(y, h0, young)
    gap = (h[1:] + h[:-1]) / 2
    mu = chemical(y[0] / O1, y[1] / O2)
    out = np.empty_like(y)
    for i, (om, s) in enumerate(((O1, S1), (O2, S2))):
        c = y[i] * h0 / (om * h)
        flux = -s / kT * (c[1:] + c[:-1]) / 2 * np.diff(mu[i] + om * p) / gap
        out[i] = -om * np.diff(np.concatenate(([0.0], flux, [0.0]))) / h0
    out[2] = p / (2 * visc)
    return out.ravel()


psi0 = O1 / (O1 + O2)
D1, D2, B1, B2 = coefficients(psi0)
B = B1 + B2
DD, DNP = limits(psi0)
ell = np.sqrt(4 * eta * B / 3)
modulus = 2 * E / (9 * (1 - nu))


def d_eff(wavelength, visc=eta):
    q = (2 * np.pi / wavelength)**2 * 4 * visc * B / 3
    return (DD + q * DNP) / (1 + q)


def measured_rates(wavelength, n=40):
    """Decay rates of a cosine wave found by perturbing the cell model."""
    h0 = wavelength / 2 / n
    mode = np.cos(np.pi * (np.arange(n) + 0.5) / n)
    base = np.array([np.full(n, psi0), np.full(n, 1 - psi0), np.zeros(n)])
    mat = np.zeros((3, 3))
    eps = 1e-5
    for j in range(3):
        d = np.zeros_like(base)
        d[j] = eps * mode
        r = (cell_rates(0, (base + d).ravel(), h0, E, eta)
             - cell_rates(0, (base - d).ravel(), h0, E, eta)) / (2 * eps)
        mat[:, j] = r.reshape(3, n) @ mode * 2 / n
    return np.sort(np.abs(np.linalg.eigvals(mat)))[1:]


table = []
for wl in (3.0, 6.0, 12.0, 30.0, 100.0):
    k2 = (2 * np.pi / wl)**2
    cross = (1 - psi0) * B1 - psi0 * B2
    mat = -np.array([[k2 * DD, k2 * cross],
                     [modulus * k2 * (D1 - D2),
                      modulus * (3 / (4 * eta) + B * k2)]])
    predicted = np.sort(np.abs(np.linalg.eigvals(mat)))
    found = measured_rates(wl)
    # Tolerance covers the second-order grid error with 40 cells.
    assert np.all(np.abs(found / predicted - 1) < 3e-3)
    # Tolerance covers the finite ratio of stress and composition times.
    assert abs(found[0] / k2 / d_eff(wl) - 1) < 0.02
    table.append((wl, k2 * ell**2, d_eff(wl), found[0] / k2, 1 / found[0]))


# --- Reduced equations in the fixed frame, with one marker carried along
def reduced_rates(t, state, dz, kind, visc):
    psi, marker = state[:-1], state[-1]
    face = (psi[1:] + psi[:-1]) / 2
    grad = np.diff(psi) / dz
    d1, d2, b1, b2 = coefficients(face)
    b = b1 + b2
    drive = -(d1 - d2) * grad
    if kind == "darken":
        j = drive
        flux = -((1 - face) * d1 + face * d2) * grad
    elif kind == "blocked":
        j = np.zeros_like(drive)
        flux = -(d1 * b2 + d2 * b1) / b * grad
    else:
        a = b * 4 * visc / 3 / dz**2
        band = np.zeros((3, len(a)))
        band[0, 1:] = -a[:-1]
        band[1] = 1 + 2 * a
        band[2, :-1] = -a[1:]
        j = solve_banded((1, 1), band, drive)
        flux = -d1 * grad - b1 * (drive - j) / b - face * j
    full = np.concatenate(([0.0], flux, [0.0]))
    velocity = np.concatenate(([0.0], -j, [0.0]))
    pos = dz * np.arange(len(psi) + 1)
    return np.append(-np.diff(full) / dz, np.interp(marker, pos, velocity))


def compare(wavelength, young, visc, n=60, amp=0.3):
    half = wavelength / 2
    h0 = half / n
    t_end = 1 / ((2 * np.pi / wavelength)**2 * DD)
    start = 0.5 + amp * np.cos(np.pi * (np.arange(n) + 0.5) / n)
    y0 = np.concatenate((start, 1 - start, np.zeros(n)))
    run = solve_ivp(cell_rates, (0, t_end), y0, method="BDF", rtol=1e-6,
                    atol=1e-9, args=(h0, young, visc))
    assert run.success
    y = run.y[:, -1].reshape(3, n)
    h = cell_thickness(y, h0, young)
    z = np.cumsum(h) - h / 2
    psi = y[0] / (y[0] + y[1])
    result = {"cells": ((psi[0] - psi[-1]) / 2, h[:n // 2].sum() - half / 2, 0.0)}
    grid = h0 * (np.arange(n) + 0.5)
    for kind in ("darken", "blocked", "coupled"):
        r = solve_ivp(reduced_rates, (0, t_end), np.append(start, half / 2),
                      method="BDF", rtol=1e-6, atol=1e-9, args=(h0, kind, visc))
        assert r.success
        prof = r.y[:-1, -1]
        err = np.max(np.abs(np.interp(z, grid, prof) - psi)) / amp
        result[kind] = ((prof[0] - prof[-1]) / 2, r.y[-1, -1] - half / 2, err)
    return t_end, result


period = 6.0
t_thick, thick = compare(200.0, E, eta)
t_mid, middle = compare(period, E, eta)
t_thin, thin = compare(period, 100 * E, 1000 * eta)
# One per cent covers grid error, elastic storage and finite distance to the limits.
assert thick["darken"][2] < 0.01 and thick["blocked"][2] > 0.05
assert thin["blocked"][2] < 0.01 and thin["darken"][2] > 0.05
assert middle["coupled"][2] < 0.01
assert min(middle["darken"][2], middle["blocked"][2]) > 0.02
assert abs(thick["cells"][1] / thick["darken"][1] - 1) < 0.02
assert abs(middle["cells"][1] / middle["coupled"][1] - 1) < 0.05
assert abs(thin["cells"][1]) < 0.02 * abs(thin["darken"][1])

# --- Pressure wave of the worked example, checked in the cell model
amp = 0.05
k2 = (2 * np.pi / period)**2
q = k2 * ell**2
p_per_psi = -(4 * eta / 3) * k2 * (D1 - D2) / (1 + q)
n = 40
mode = np.cos(np.pi * (np.arange(n) + 0.5) / n)
start = psi0 + amp * mode
run = solve_ivp(cell_rates, (0, 10 * tau),
                np.concatenate((start, 1 - start, np.zeros(n))), method="BDF",
                rtol=1e-7, atol=1e-10, args=(period / 2 / n, E, eta))
y = run.y[:, -1].reshape(3, n)
p_wave = cell_pressure(y, E) @ mode * 2 / n
psi_wave = (y[0] / (y[0] + y[1])) @ mode * 2 / n
# Tolerance covers finite amplitude and the slow drift of composition.
assert abs(p_wave / (p_per_psi * psi_wave) - 1) < 0.03
p_amp = p_per_psi * amp
sigma_amp = -1.5 * p_amp

# --- Derived conditions and sizes of neglected effects
loss = 1 - DNP / DD
q10 = 0.1 / (loss - 0.1)
wl10 = 2 * np.pi * ell / np.sqrt(q10)
assert abs(d_eff(wl10) / DD - 0.9) < 1e-10
omega = (O1 + O2) / 2
bond = np.sqrt(3) / 2 * omega**(1 / 3)
gradient = w * bond**2 / 3 * k2 / (4 * kT - 2 * w)
flow_volume = 5 * omega
arg = abs(sigma_amp) / 2 * flow_volume / (2 * kT)
nonlinear = np.sinh(arg) / arg - 1

print(f"Temperature {T:.0f} K; kT = {kT/eV:.4f} eV; mixing energy w = {w/eV:.3f} eV")
print(f"Atomic volumes Ge, Si: {O1:.4f}, {O2:.4f} nm^3")
print(f"Tracer diffusivities Ge, Si: {S1*TO_CM2:.1e}, {S2*TO_CM2:.1e} cm^2/s")
print(f"Young modulus {E:.0f} GPa; Poisson ratio {nu:.2f}; viscosity {eta*1e9:.1e} Pa s")
print(f"Equal-atom alloy: Ge volume fraction {psi0:.4f}; Phi = {1-w/(2*kT):.4f}")
print(f"Intrinsic D of Ge, Si: {D1*TO_CM2:.3e}, {D2*TO_CM2:.3e} cm^2/s")
print(f"Volume mobility B = {B:.3e} nm^2/(GPa s)")
print(f"Darken D = {DD*TO_CM2:.3e} cm^2/s; Nernst-Planck D = {DNP*TO_CM2:.3e} cm^2/s")
print(f"Coupling length ell = {ell:.3f} nm; crossover wavelength = {2*np.pi*ell:.2f} nm")
print(f"Wavelength where D_eff is 10% below Darken = {wl10:.1f} nm")
print(f"Clamped Maxwell time tau = {tau:.0f} s; modulus 2E/(9(1-nu)) = {modulus:.2f} GPa")
print(f"Time ell^2/D_Darken = {ell**2/DD:.3e} s; ratio to tau = {ell**2/DD/tau:.1f}")
print("Wavelength nm | q | D_eff formula cm^2/s | D cell model cm^2/s | decay time s")
for wl, qq, df, dc, td in table:
    print(f"  {wl:6.1f} | {qq:.4f} | {df*TO_CM2:.4e} | {dc*TO_CM2:.4e} | {td:.3e}")
decay = table[1][4]
print(f"Period {period:.0f} nm: decay time {decay/86400:.2f} days = {decay/tau:.1f} tau")
print(f"Period {period:.0f} nm: D_eff/D_Darken = {d_eff(period)/DD:.4f}")
print(f"Volume-fraction amplitude {amp:.2f}: pressure in Ge-rich layer {p_amp*1e3:.2f} MPa")
print(f"  lateral stress in Ge-rich layer {sigma_amp*1e3:.2f} MPa (positive = tension)")
print(f"  pressure/composition: cells {p_wave/psi_wave:.4f}, formula {p_per_psi:.4f} GPa")
print("Large waves, initial volume-fraction amplitude 0.30, Ge-rich side at z = 0")
for name, t_end, res in (("200 nm period", t_thick, thick),
                         ("6 nm period", t_mid, middle),
                         ("6 nm, 1000x viscosity, 100x E", t_thin, thin)):
    print(f" {name}, time {t_end:.3e} s: final amplitude; marker shift nm; profile error")
    for kind in ("cells", "darken", "blocked", "coupled"):
        a, s, err = res[kind]
        print(f"   {kind:8s} {a:.4f}; {s:+.4f}; {err:.4f}")
print("Neglected effects for the 6 nm example, amplitude 0.05:")
print(f"  gradient energy / chemical stiffness = {100*gradient:.3f} %")
print(f"  nonlinear flow, flow volume {flow_volume:.3f} nm^3: rate +{100*nonlinear:.3f} %")
print(f"  pressure on mobility, one atomic volume: {100*abs(p_amp)*omega/kT:.2f} %")
print(f"  tenfold Ge-Si viscosity contrast: local change {100*(10**amp-1):.1f} %")
print(f"  viscosity / 3: D_eff = {d_eff(period, eta/3)*TO_CM2:.3e} cm^2/s")
print(f"  viscosity x 3: D_eff = {d_eff(period, eta*3)*TO_CM2:.3e} cm^2/s")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature 700 K; kT = 0.0603 eV; mixing energy w = 0.020 eV
Atomic volumes Ge, Si: 0.0227, 0.0200 nm^3
Tracer diffusivities Ge, Si: 1.0e-19, 1.0e-20 cm^2/s
Young modulus 130 GPa; Poisson ratio 0.25; viscosity 1.0e+14 Pa s
Equal-atom alloy: Ge volume fraction 0.5316; Phi = 0.8342
Intrinsic D of Ge, Si: 8.905e-20, 7.846e-21 cm^2/s
Volume mobility B = 1.346e-05 nm^2/(GPa s)
Darken D = 4.588e-20 cm^2/s; Nernst-Planck D = 1.370e-20 cm^2/s
Coupling length ell = 1.339 nm; crossover wavelength = 8.42 nm
Wavelength where D_eff is 10% below Darken = 20.6 nm
Clamped Maxwell time tau = 3462 s; modulus 2E/(9(1-nu)) = 38.52 GPa
Time ell^2/D_Darken = 3.910e+05 s; ratio to tau = 113.0
Wavelength nm | q | D_eff formula cm^2/s | D cell model cm^2/s | decay time s
     3.0 | 7.8699 | 1.7325e-20 | 1.7233e-20 | 1.323e+05
     6.0 | 1.9675 | 2.4542e-20 | 2.4466e-20 | 3.727e+05
    12.0 | 0.4919 | 3.5270e-20 | 3.5232e-20 | 1.035e+06
    30.0 | 0.0787 | 4.3534e-20 | 4.3511e-20 | 5.239e+06
   100.0 | 0.0071 | 4.5656e-20 | 4.5632e-20 | 5.551e+07
Period 6 nm: decay time 4.31 days = 107.7 tau
Period 6 nm: D_eff/D_Darken = 0.5349
Volume-fraction amplitude 0.05: pressure in Ge-rich layer -20.01 MPa
  lateral stress in Ge-rich layer 30.01 MPa (positive = tension)
  pressure/composition: cells -0.4016, formula -0.4001 GPa
Large waves, initial volume-fraction amplitude 0.30, Ge-rich side at z = 0
 200 nm period, time 2.208e+08 s: final amplitude; marker shift nm; profile error
   cells    0.1063; -10.5644; 0.0000
   darken   0.1061; -10.5749; 0.0009
   blocked  0.2149; +0.0000; 0.3944
   coupled  0.1063; -10.5622; 0.0001
 6 nm period, time 1.987e+05 s: final amplitude; marker shift nm; profile error
   cells    0.1701; -0.1354; 0.0000
   darken   0.1061; -0.3172; 0.2639
   blocked  0.2149; +0.0000; 0.1677
   coupled  0.1702; -0.1353; 0.0006
 6 nm, 1000x viscosity, 100x E, time 1.987e+05 s: final amplitude; marker shift nm; profile error
   cells    0.2149; -0.0003; 0.0000
   darken   0.1061; -0.3172; 0.3950
   blocked  0.2149; +0.0000; 0.0004
   coupled  0.2149; -0.0002; 0.0000
Neglected effects for the 6 nm example, amplitude 0.05:
  gradient energy / chemical stiffness = 0.210 %
  nonlinear flow, flow volume 0.107 nm^3: rate +0.114 %
  pressure on mobility, one atomic volume: 4.42 %
  tenfold Ge-Si viscosity contrast: local change 12.2 %
  viscosity / 3: D_eff = 3.313e-20 cm^2/s
  viscosity x 3: D_eff = 1.836e-20 cm^2/s
ALL CHECKS PASSED
```
